\section*{The area rule for interface-trap conductance in MOS capacitors}

\section{Definitions and conventions}

All admittances and capacitances are per unit gate area. Signals vary as $e^{j\omega t}$, and $q>0$ is the elementary charge. The semiconductor is n-type and biased in depletion. The band bending $b>0$ is the amount by which the surface potential lies below that of the bulk. A small signal $\delta\psi$ in the surface potential is positive when it attracts electrons.

Let $Y_p=G_p+j\omega C_p$ be the admittance of the semiconductor and its interface traps, without the oxide. It is convenient to use the complex capacitance
\begin{equation}
c(\omega)=\frac{Y_p}{j\omega}=C_p-j\,\frac{G_p}{\omega}.
\label{c}
\end{equation}
The loss $G_p/\omega$ is minus its imaginary part. The depletion capacitance $C_D$ is real and independent of frequency here, so it adds to $C_p$ and not to the loss.

The measured quantity is $c_m=C_m-jG_m/\omega$, which contains the oxide capacitance $C_{ox}$ in series: $1/c_m=1/C_{ox}+1/c$. Solving for $c$,
\begin{equation}
c=\frac{C_{ox}c_m}{C_{ox}-c_m}=-C_{ox}+\frac{C_{ox}^2}{C_{ox}-c_m}.
\label{strip}
\end{equation}
Since $C_{ox}-c_m=(C_{ox}-C_m)+jG_m/\omega$, multiplying numerator and denominator by the complex conjugate gives
\begin{equation}
\frac{G_p}{\omega}=\frac{C_{ox}^2\,G_m/\omega}{(C_{ox}-C_m)^2+(G_m/\omega)^2}.
\label{gp}
\end{equation}

The result to be shown is
\begin{equation}
A\equiv\int_{-\infty}^{\infty}\frac{G_p}{\omega}\,d(\ln\omega)=\frac{\pi}{2}\,C_{it},
\label{rule}
\end{equation}
where $C_{it}$ is the total low-frequency capacitance of the traps. It holds for any distribution of finite, non-zero response times, provided that the traps act in parallel, respond linearly and exchange carriers with the majority band alone. Section 5 treats circuits that are not parallel.

\section{Response of one trap level}

Let $N$ traps per unit area share one energy, and let $f$ be the probability that a trap holds an electron. With capture coefficient $r$ (cross-section times thermal velocity), surface electron density $n_s$ and emission rate $e$,
\begin{equation}
\frac{df}{dt}=r n_s(1-f)-e f .
\label{rate}
\end{equation}
The level moves rigidly with the band edge at the surface, so $e$ does not change with the signal. In equilibrium the two terms cancel, which fixes $e=r n_0(1-f_0)/f_0$.

For non-degenerate electrons in equilibrium with the bulk, $n_s=n_0e^{q\delta\psi/kT}$. To first order, $\delta n_s=n_0\,q\delta\psi/kT$. Linearizing (\ref{rate}) gives
\begin{equation}
j\omega\,\delta f=r n_0(1-f_0)\frac{q\,\delta\psi}{kT}-(r n_0+e)\,\delta f .
\end{equation}
The relaxation rate is
\begin{equation}
r n_0+e=r n_0\left(1+\frac{1-f_0}{f_0}\right)=\frac{r n_0}{f_0}.
\end{equation}
Collecting $\delta f$ and multiplying numerator and denominator by $f_0/(r n_0)$,
\begin{equation}
\delta f=\frac{f_0(1-f_0)}{1+j\omega\tau_i}\,\frac{q\,\delta\psi}{kT},
\qquad \tau_i=\frac{f_0}{r n_0}.
\end{equation}
The trapped electrons carry charge $-qN\delta f$, balanced by $+qN\delta f$ on the gate side. The branch admittance is therefore $j\omega qN\delta f/\delta\psi$, and its complex capacitance is
\begin{equation}
c_i=\frac{C_i}{1+j\omega\tau_i},\qquad
C_i=\frac{q^2N f_0(1-f_0)}{kT}.
\label{debye}
\end{equation}
This is a capacitance in series with a resistance. At low frequency the occupancy follows the potential and stores charge without loss. At high frequency it cannot follow. Between these limits the charge lags the potential and energy is dissipated.

As a test of the linearization, (\ref{rate}) was integrated in time with amplitude $0.01\,kT/q$ for $(f_0,\omega/rn_0)=(0.3,1)$, $(0.3,3.33)$ and $(0.7,2.5)$. The first harmonic agreed with the formula to within a relative difference of $2\times10^{-4}$.

\section{The area and its independence of response time}

Multiplying (\ref{debye}) by $(1-j\omega\tau_i)/(1-j\omega\tau_i)$ and taking minus the imaginary part,
\begin{equation}
\left(\frac{G_p}{\omega}\right)_i=C_i\,\frac{\omega\tau_i}{1+\omega^2\tau_i^2}.
\label{loss}
\end{equation}
Put $x=\omega\tau_i$. Since $\tau_i$ is independent of frequency, $d(\ln\omega)=d(\ln x)=dx/x$, and
\begin{equation}
A_i=C_i\int_0^\infty\frac{x}{1+x^2}\,\frac{dx}{x}
=C_i\bigl[\arctan x\bigr]_0^\infty=\frac{\pi}{2}C_i .
\end{equation}
On a logarithmic axis, changing $\tau_i$ translates the curve without altering its shape or area.

Parallel admittances add. For a discrete set, $G_p/\omega$ is the sum of (\ref{loss}); for a continuous one, the sum becomes an integral over non-negative weights. Because every contribution is non-negative, the frequency integral may be taken first, so
\begin{equation}
A=\sum_i A_i=\frac{\pi}{2}\sum_i C_i=\frac{\pi}{2}C_{it}.
\end{equation}
No mean response time or variance need exist; a finite total capacitance suffices. A trap with $\tau=0$ would be a lossless capacitor and one with $\tau=\infty$ an open circuit. Neither contributes to the area, which is why both are excluded.

For traps with density $D_{it}(E)$, replace $N$ by $D_{it}\,dE$. With $f_0=[1+e^{(E-E_F)/kT}]^{-1}$, any degeneracy factor being absorbed into $E$, differentiation gives $-\partial f_0/\partial E=f_0(1-f_0)/kT$. Hence
\begin{equation}
C_{it}=q^2\int D_{it}(E)\left(-\frac{\partial f_0}{\partial E}\right)dE .
\label{cit}
\end{equation}
The area measures $D_{it}$ averaged over a few $kT$ around the Fermi level at the surface. If $D_{it}$ is constant there, the integral of $-\partial f_0/\partial E$ is one and $C_{it}=q^2D_{it}$. With $D_{it}$ in $\mathrm{cm^{-2}\,eV^{-1}}$, one factor $q$ is absorbed by the electronvolt: $C_{it}$ in $\mathrm{F/cm^2}$ is numerically $1.602\times10^{-19}D_{it}$.

Two tests used distributions without a simple shape. Forty random times spread over twelve decades, with random weights, gave $A/C_{it}=1.570796$. A second case had
\[
D_{it}\propto1+8E^2+3e^{-[(E-0.03)/0.02]^2},\qquad r\propto10^{1.5\sin(9E)},
\]
with $E$ in eV measured from the Fermi level. Its area, divided by the capacitance found from a finite difference of the equilibrium trapped charge, was $1.570797$. The value of $\pi/2$ is $1.570796$.

\section{Flat continuum, and why the peak is less robust}

Take $D_{it}$ and $r$ constant over the energies that matter, and define $\tau=1/(r n_0)$. Using $s=f_0$ as variable, with $ds=-f_0(1-f_0)\,dE/kT$, the sum of (\ref{debye}) becomes
\begin{equation}
\frac{c}{C_{it}}=\int_0^1\frac{ds}{1+j\omega\tau s}
=\frac{\ln(1+jx)}{jx},\qquad x=\omega\tau .
\end{equation}
Inserting $\ln(1+jx)=\tfrac12\ln(1+x^2)+j\arctan x$ and separating parts,
\begin{equation}
\frac{c}{C_{it}}=\frac{\arctan x}{x}-j\,\frac{\ln(1+x^2)}{2x}.
\label{cont}
\end{equation}
The loss is $C_{it}x/2$ for $x\ll1$ and $C_{it}\ln x/x$ for $x\gg1$. Integration by parts confirms the area:
\begin{align}
\frac{A}{C_{it}}&=\int_0^\infty\frac{\ln(1+x^2)}{2x^2}\,dx\nonumber\\
&=\left[-\frac{\ln(1+x^2)}{2x}\right]_0^\infty+\int_0^\infty\frac{dx}{1+x^2}=\frac{\pi}{2}.
\end{align}
The bracket vanishes at both limits by the two asymptotic forms.

Setting the derivative of the loss to zero gives $2x^2/(1+x^2)=\ln(1+x^2)$, whose positive root is $x=1.980$. There $C_{it}$ is $2.485$ times the peak loss. For a single level, (\ref{loss}) peaks at $x=1$ and the factor is 2. A peak factor thus presupposes a shape.

Fixed charge in the oxide makes the band bending vary along the surface. Since $n_0\propto e^{-qb/kT}$, the response time varies as $e^{qb/kT}$. If the patches act in parallel, the total loss is an average of shifted copies of one curve. The average cannot exceed the maximum of that curve, and it is lower when the maxima do not coincide. Its area is unchanged.

\section{General circuits and lateral patches}

The area rule is a special case of a relation for linear circuits. Continue $c$ to complex $s$, with $s=j\omega$ on the imaginary axis. Assume that $c(s)$ is analytic for $\mathrm{Re}\,s>0$, is continuous on the imaginary axis with finite $c(0)$, tends to a constant $c(\infty)$ at large $|s|$, and obeys $c(s^*)=c(s)^*$. Let $h(s)=c(s)-c(\infty)$, and integrate $h(s)/s$ up the imaginary axis, passing the origin on its right, and back along a large arc in the right half-plane. No singularity is enclosed, so the total is zero, and the large arc contributes nothing because $h\to0$.

On the axis $ds/s=d\omega/\omega$. The real part of $h$ is even in $\omega$ and cancels between positive and negative frequencies. The imaginary part, $-G_p/\omega$, is odd, so the two halves add to $-2jA$. On the small semicircle $s=\varepsilon e^{j\theta}$, with $\theta$ running from $-\pi/2$ to $\pi/2$, $ds/s=j\,d\theta$ and the contribution is $j\pi h(0)$. Therefore
\begin{equation}
-2jA+j\pi h(0)=0,\qquad
A=\frac{\pi}{2}\bigl[C_p(0)-C_p(\infty)\bigr].
\label{kk}
\end{equation}
For parallel traps the bracket is $(C_D+C_{it})-C_D=C_{it}$.

Now let each patch $k$ have its own series oxide capacitance, with the same $C_{ox}$ per area. With angle brackets for an area-weighted mean,
\begin{equation}
c_m=\left\langle\frac{C_{ox}c_k}{C_{ox}+c_k}\right\rangle
=C_{ox}-\left\langle\frac{C_{ox}^2}{C_{ox}+c_k}\right\rangle .
\end{equation}
Substitution in (\ref{strip}) gives
\begin{equation}
C_{ox}+c=\left\langle\frac{1}{C_{ox}+c_k}\right\rangle^{-1}.
\label{harm}
\end{equation}
Removing one common oxide capacitance yields a harmonic mean and not the arithmetic mean of a parallel circuit. Each $c_k$ has a positive real part for $\mathrm{Re}\,s>0$, so the mean in (\ref{harm}) cannot vanish there and (\ref{kk}) remains valid.

The difference can be large. Take two equal patches with $C_{ox}=1$, $C_D=0.2$, and trap capacitances 0 and 2. The mean $C_{it}$ is 1, but
\begin{equation}
\frac{A}{\pi/2}=\frac{2}{1/1.2+1/3.2}-1.2=0.5455 .
\end{equation}
Numerical integration of the loss gives the same value.

For small variations write $C_{ox}+c_k=a+\delta_k$ with $\langle\delta_k\rangle=0$. Then $\langle1/(a+\delta_k)\rangle\simeq(1+\langle\delta_k^2\rangle/a^2)/a$, and its inverse is $a-\langle\delta_k^2\rangle/a$. The correction is of second order. When $C_{it}$ is uniform and $C_D$ varies, $\langle\delta_k^2\rangle$ is the same at both frequency limits, while $a$ is larger at low frequency by $C_{it}$. The subtraction is then smaller at low frequency, and the area slightly overestimates $C_{it}$.

\section{Use with measured data}

Apply (\ref{gp}) at each frequency, integrate over $\ln f$ (equivalent to $\ln\omega$), and divide by $\pi/2$. If the abscissa is $\log_{10}f$, divide by $\pi/(2\ln10)=0.6822$ instead.

If the oxide is not removed, a uniform device obeys (\ref{kk}) with $c_m$ in place of $c$, and
\begin{equation}
\frac{A_m}{(\pi/2)C_{it}}=\frac{C_{ox}^2}{(C_{ox}+C_D)(C_{ox}+C_D+C_{it})}.
\label{raw}
\end{equation}

A measurement covers a finite range $\omega_1$ to $\omega_2$. One trap loses the area $C_i\arctan(\omega_1\tau_i)$ below it and $C_i\arctan[1/(\omega_2\tau_i)]$ above. The function $\arctan x-x/(1+x^2)$ is zero at $x=0$ and has derivative $2x^2/(1+x^2)^2\ge0$, so $\arctan x\ge x/(1+x^2)$. The right side is unchanged by $x\to1/x$. Summing over parallel traps,
\begin{equation}
A_{\rm missing}\ \ge\ \left.\frac{G_p}{\omega}\right|_{\omega_1}+\left.\frac{G_p}{\omega}\right|_{\omega_2}.
\label{tails}
\end{equation}
Adding the two end values improves the estimate without overshooting, provided that the loss comes from the traps alone and apart from errors of quadrature and measurement. A parasitic loss of the kinds treated next enters the end values as well: its value at the end of the range is about equal to the area it adds inside the range, so the addition doubles that error.

Two parasitic elements spoil the ends of the spectrum. A dc leakage through the gate oxide is modelled here as a constant conductance $G_0$ between the terminals, which adds $G_0/\omega$ to $G_m/\omega$. By (\ref{strip}), a small change in $c_m$ changes $c$ by the factor $(1+c/C_{ox})^2$. For a weak leak in a uniform device, the added area above $\omega_1$ is therefore approximately $[1+(C_D+C_{it})/C_{ox}]^2\,G_0/\omega_1$ when $\omega_1$ lies well below the trap response and $\omega_2\gg\omega_1$. The factor depends on where the leak is placed: a conductance across the oxide alone would enter with $[(C_D+C_{it})/C_{ox}]^2$ instead. An uncorrected series resistance $R$ (in $\mathrm{\Omega\,cm^2}$) changes $c$ to $c/(1+j\omega Rc)\simeq c-j\omega Rc^2$. At high frequency, where $c\simeq C_D$, it adds a loss $\omega RC_D^2$, with area $\omega_2RC_D^2$ up to $\omega_2$.

\section{Worked example: silicon under 10 nm of oxide}

The model has $T=300$ K, $kT/q=25.85$ mV, doping $N_D=10^{16}\ \mathrm{cm^{-3}}$ and uniform $D_{it}=10^{11}\ \mathrm{cm^{-2}\,eV^{-1}}$. The band bending is Gaussian with mean $0.22$ V and standard deviation 40 mV. With a capture cross-section of $10^{-15}\ \mathrm{cm^2}$ and thermal velocity $2.034\times10^7$ cm/s, the values at mean bending are
\begin{align}
n_0&=10^{16}e^{-0.22/0.02585}=2.01\times10^{12}\ \mathrm{cm^{-3}},\\
\tau&=\frac{1}{10^{-15}\times2.034\times10^{7}\times2.014\times10^{12}}\ \mathrm{s}=24.4\ \mathrm{\mu s}.
\end{align}
The capacitances are $C_{ox}=345.3$, $C_D=65.37$ (at mean bending) and $C_{it}=16.02\ \mathrm{nF/cm^2}$. The patches are combined through (\ref{harm}), with $C_D$ varying from patch to patch. This circuit requires patches wider than the depletion layer, here $\epsilon_s/C_D\approx160$ nm with $\epsilon_s$ the permittivity of silicon. Random point charges under a 10 nm oxide are screened over about $(\epsilon_s+\epsilon_{ox})/(C_{ox}+C_D+C_{it})\approx30$ nm, so most of their fluctuation lies on shorter scales. For them the patch circuit, the detailed shape of the spectrum and the small excess found below are not quantitative. The resulting loss is

\begin{center}
\begin{tabular}{cc}
$f$ (Hz) & $G_p/\omega$ ($\mathrm{nF/cm^2}$)\\
$1.000\times10^2$ & 0.3783\\
$3.162\times10^2$ & 0.9766\\
$1.000\times10^3$ & 2.0811\\
$3.162\times10^3$ & 3.4544\\
$1.000\times10^4$ & 4.3325\\
$3.162\times10^4$ & 4.1060\\
$1.000\times10^5$ & 3.0134\\
$3.162\times10^5$ & 1.7826\\
$1.000\times10^6$ & 0.8918
\end{tabular}
\end{center}

The spacing is $\tfrac12\ln10=1.1513$. The seven interior values sum to 19.7466 and half the end values to 0.6351, so the trapezoidal area is
\begin{equation}
1.1513\times20.3817=23.47\ \mathrm{nF/cm^2}.
\end{equation}
Division by $\pi/2$ and by $q$ gives $D_{it}=9.32\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$, 6.8\% below the input. Adding the end values, $0.378+0.892=1.270$, raises the area to $24.74\ \mathrm{nF/cm^2}$ and $D_{it}$ to $9.83\times10^{10}$, a deficit of 1.7\%. The full area is $25.175\ \mathrm{nF/cm^2}$, from which $D_{it}=1.0003\times10^{11}$. The excess of 0.03\% has the sign predicted for patches with unequal $C_D$.

The peak loss is $4.387\ \mathrm{nF/cm^2}$, near 14 kHz. The unbroadened factor 2.485 gives $10.90\ \mathrm{nF/cm^2}$, or $D_{it}=6.8\times10^{10}$, which is 32\% low. The correct factor for this spectrum is 3.65, but finding it requires the width of the fluctuations. For a flat $D_{it}$ the area does not. If $D_{it}$ varies with energy, the fluctuations widen the range over which it is averaged, here from 3.5 to about $5\,kT$ at half height. For $D_{it}\propto e^{E/E_0}$ and a standard deviation $\sigma$ of the bending, the area of parallel patches grows by $e^{(q\sigma)^2/2E_0^2}$, or 8\% for $E_0=0.1$ eV. For a uniform device with the same mean bending, leaving the oxide in place would reduce the area to 0.68 of its proper value, by (\ref{raw}).

\section{Relation to real devices and limits of the model}

The parameters are rough values for the silicon--silicon dioxide interface. The chosen $D_{it}$ is high for a well-annealed thermal oxide, for which roughly $10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$ is representative. The capture cross-section is uncertain, but within the parallel model it moves the spectrum along the frequency axis and leaves the full area alone. The part inside a fixed range does change. The chosen value puts the peak near the middle of the range. The nine-point deficits of 6.8\% and 1.7\% become 13\% and 4\% for $10^{-16}\ \mathrm{cm^2}$, and 22\% and 10\% for $10^{-14}\ \mathrm{cm^2}$. Real devices also have series resistance, and traps inside the oxide. For this example, an uncorrected $0.01\ \mathrm{\Omega\,cm^2}$ raises the area between 100 Hz and 1 MHz by 1.15\% of the full area, and by about twice that once the end values are added, which carries the estimate about 1\% above the true area. The added loss hardly depends on $D_{it}$, so at $10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$ the relative error is about ten times larger.

Oxide traps at depth $z$ respond by tunnelling, with a time of order $\tau e^{2\kappa z}$. A barrier of 3.1 eV and a mass of 0.4 electron masses give $2\kappa=11.4\ \mathrm{nm^{-1}}$. Setting $\omega_1\tau e^{2\kappa z}=1$ at 100 Hz gives $z=0.37$ nm. An assumed oxide-trap density of $10^{17}\ \mathrm{cm^{-3}\,eV^{-1}}$ then adds roughly $4\times10^9\ \mathrm{cm^{-2}\,eV^{-1}}$, a few per cent of the $D_{it}$ chosen here; the sharp cutoff in depth makes this a rough figure. The contribution does not saturate: each further decade at low frequency reaches $\ln10/2\kappa=0.20$ nm deeper and adds about $2\times10^9$, and the whole oxide holds $10^{11}\ \mathrm{cm^{-2}\,eV^{-1}}$. The area counts this loss together with that of the interface; it cannot separate the two.

The remaining estimates are smaller or concern a local quantity:
\begin{itemize}
\item A signal of 10 mV at the surface lowers the loss of a half-filled level at $\omega\tau_i=1$ by 1.3\% relative to its small-signal value. The change in the full area was not calculated.
\item For an intrinsic density of $10^{10}\ \mathrm{cm^{-3}}$, the hole-to-electron ratio at mean bending is $2.5\times10^{-5}$. Holes outnumber electrons in a fraction $3\times10^{-4}$ of the patches. Closer to inversion, exchange with both bands invalidates the one-band model.
\item The doping is $3.6\times10^{-4}$ of the effective density of states, so non-degenerate statistics are adequate.
\item The oxide field from the depletion charge is 0.07 MV/cm, and the estimated tunnelling transmission through the whole oxide is about $10^{-50}$. In much thinner oxides tunnelling makes the oxide itself conduct. It is then no longer a pure capacitance, and (\ref{gp}) does not apply as it stands.
\end{itemize}
The program contains the inputs of these estimates.

\section*{Computed values}
\begin{verbatim}
pi/2 = 1.570796; per log10 = 0.6822
area/C, 40 random times = 1.570796
area/C, structured D_it = 1.570797
area/C, flat continuum = 1.570796
continuum peak at omega*tau = 1.980
continuum C_it/peak = 2.485
two patches: area/(pi/2) = 0.5455, mean C_it = 1
T = 300 K, kT/q = 25.85 mV
doping = 1.0e+16 cm^-3, oxide = 10 nm
input D_it = 1.000e+11 cm^-2 eV^-1
bending = 0.22 V, spread = 40 mV
spread in ln(tau) = 1.547
capture cross-section = 1.0e-15 cm^2
thermal velocity = 2.034e+07 cm/s (mass 0.28 m_e)
surface electrons = 2.014e+12 cm^-3
tau at mean bending = 24.41 us
Cox = 345.3 nF/cm^2, C_D = 65.37 nF/cm^2
C_it = 16.022 nF/cm^2
f = 1.000e+02 Hz: Gp/omega = 0.3783 nF/cm^2
f = 3.162e+02 Hz: Gp/omega = 0.9766 nF/cm^2
f = 1.000e+03 Hz: Gp/omega = 2.0811 nF/cm^2
f = 3.162e+03 Hz: Gp/omega = 3.4544 nF/cm^2
f = 1.000e+04 Hz: Gp/omega = 4.3325 nF/cm^2
f = 3.162e+04 Hz: Gp/omega = 4.1060 nF/cm^2
f = 1.000e+05 Hz: Gp/omega = 3.0134 nF/cm^2
f = 3.162e+05 Hz: Gp/omega = 1.7826 nF/cm^2
f = 1.000e+06 Hz: Gp/omega = 0.8918 nF/cm^2
peak Gp/omega = 4.387 nF/cm^2
peak frequency = 13.80 kHz
broadened C_it/peak = 3.652
full area = 25.175 nF/cm^2
D_it, full area = 1.0003e+11 cm^-2 eV^-1
D_it, unbroadened peak rule = 6.805e+10 cm^-2 eV^-1
nine-point area = 23.465 nF/cm^2
D_it, nine points = 9.324e+10 cm^-2 eV^-1
window area/full = 0.9361 (100 Hz to 1 MHz)
with end values added = 0.9866
uniform device, oxide not removed: ratio = 0.6805
patch error in D_it = 0.031 %
series 0.01 ohm cm^2: window error = 1.15 %
10 mV signal: peak loss change = -1.30 %
hole/electron ratio at mean bending = 2.46e-05
share of inverted patches = 3.03e-04
doping/Nc = 3.55e-04
oxide field = 0.074 MV/cm
log10 tunnel transmission of oxide = -49.6
oxide-trap depth reached at 100 Hz = 0.37 nm
oxide traps 1e+17 cm^-3 eV^-1 add 3.7e+09 cm^-2 eV^-1
\end{verbatim}
